**Theorem.** Consider the Kohn–Sham electrons of a crystalline insulator, in Hartree atomic units, and add the external perturbation $z\,V_q+z^*V_q^\dagger$, where $z$ is a complex amplitude and $V_q$ is monochromatic with wavevector $\mathbf q$, for instance $V_q=e^{i\mathbf q\cdot\mathbf r}\Delta v_{\rm ext}(\mathbf r)$ with $\Delta v_{\rm ext}$ lattice periodic. Under assumptions A1–A4 below:

(a) The term linear in $z$ couples Bloch vector $\mathbf k$ only to $\mathbf k+\mathbf q$, modulo a reciprocal lattice vector $\mathbf G$, self-consistent screening included. The term linear in $z^*$ couples $\mathbf k$ only to $\mathbf k-\mathbf q$.

(b) The response linear in $z$ of the valence state $\psi_{n\mathbf k}=N^{-1/2}e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}$ is $\Delta\psi^+_{n\mathbf k}=N^{-1/2}e^{i(\mathbf k+\mathbf q)\cdot\mathbf r}\Delta u^+_{n\mathbf k}$, where the periodic function $\Delta u^+_{n\mathbf k}$ is the unique solution of the Sternheimer equation

$$\big(H_{\mathbf k+\mathbf q}+\alpha P_v^{\mathbf k+\mathbf q}-\varepsilon_{n\mathbf k}\big)\Delta u^+_{n\mathbf k}=-P_c^{\mathbf k+\mathbf q}\,\Delta v_{\rm scf}\,u_{n\mathbf k}\tag{1}$$

for any $\alpha$ larger than the valence band width $W$.

(c) To first order in $z$, the density change is $z\,e^{i\mathbf q\cdot\mathbf r}\Delta n^{q}+\text{c.c.}$ with $\Delta n^q$ periodic, and under time-reversal symmetry (A5)

$$\Delta n^{q}(\mathbf r)=\frac4N\sum_{n\mathbf k}u^*_{n\mathbf k}(\mathbf r)\,\Delta u^+_{n\mathbf k}(\mathbf r).\tag{2}$$

The phrase "$\mathbf k$ couples only to $\mathbf k+\mathbf q$" thus holds at first order, modulo $\mathbf G$, and for one of the two components that a Hermitian perturbation contains.

## Assumptions and conventions

The crystal has $N$ cells with Born–von Kármán boundary conditions, and $\mathbf k$ and $\mathbf q$ lie on the mesh these conditions allow. The translation by a lattice vector acts as $(T_{\mathbf R}f)(\mathbf r)=f(\mathbf r+\mathbf R)$. The sector $\boldsymbol\kappa$ is the set of functions with $T_{\mathbf R}f=e^{i\boldsymbol\kappa\cdot\mathbf R}f$ for all $\mathbf R$. Since $e^{i\mathbf G\cdot\mathbf R}=1$, the labels $\boldsymbol\kappa$ and $\boldsymbol\kappa+\mathbf G$ name one sector. Different sectors are orthogonal, being eigenspaces of the unitary $T_{\mathbf R}$ with different eigenvalues. Periodic parts obey $\int_{\rm cell}|u|^2=1$, and brackets between periodic functions are integrals over one cell.

A1. The unperturbed self-consistent Hamiltonian $H_0$ commutes with every $T_{\mathbf R}$, and the energy functional is unchanged when the external potential and the orbitals are translated together.

A2. The lowest bands are doubly occupied, without spin polarization, and every conduction energy exceeds every valence energy by at least $E_g>0$. The highest and lowest valence energies differ by $W$. The valence projector is $P_0=\sum_{n\mathbf k}|\psi_{n\mathbf k}\rangle\langle\psi_{n\mathbf k}|$.

A3. The kernel of $V_q$ obeys $V_q(\mathbf r+\mathbf R,\mathbf r'+\mathbf R)=e^{i\mathbf q\cdot\mathbf R}V_q(\mathbf r,\mathbf r')$.

A4. Near $z=0$ the self-consistent projector $P(z)$ on the occupied states is unique and a smooth function of $\mathrm{Re}\,z$ and $\mathrm{Im}\,z$, and the linearized self-consistency problem has one solution. The Hartree and exchange-correlation potential $v_{Hxc}[n]$ is a local potential fixed by the density.

A5 (for equation (2) only). The kernel of $H_0$ is real, and $V_q(\mathbf r,\mathbf r')=V_q(\mathbf r',\mathbf r)$, which every local $V_q$ satisfies.

By A4, $P$ and the self-consistent Hamiltonian $H$ have Taylor expansions about $z=0$, which can be written in $z$ and $z^*$ and are understood order by order, without assuming that the series converge:
$$P(z)=\sum_{a,b}z^a z^{*b}P_{ab},\qquad H(z)=\sum_{a,b}z^az^{*b}H_{ab},$$
with $P_{00}=P_0$ and $H_{00}=H_0$. Hermiticity gives $P_{01}=P_{10}^\dagger$ and $H_{01}=H_{10}^\dagger$. If $Az+Bz^*=0$ for all $z$, the choices $z=1$ and $z=i$ give $A+B=0$ and $A-B=0$, so the coefficients of $z$ and $z^*$ may be equated separately; the same holds for the monomials $z^az^{*b}$, which are linearly independent functions. The responses are defined as $\Delta\psi^+_{n\mathbf k}=P_{10}\psi_{n\mathbf k}$ and $\Delta\psi^-_{n\mathbf k}=P_{01}\psi_{n\mathbf k}$. The projector is used because it stays smooth when valence levels are degenerate, while single orbitals need not.

## Lemma 1. Selection rule

*If $T_{\mathbf R}AT_{\mathbf R}^{-1}=e^{i\mathbf p\cdot\mathbf R}A$ for all $\mathbf R$, then $A$ maps sector $\mathbf k$ into sector $\mathbf k+\mathbf p$. The operator $V_q$ has this property with $\mathbf p=\mathbf q$.*

*Proof.* For $f$ in sector $\mathbf k$,
$$T_{\mathbf R}Af=(T_{\mathbf R}AT_{\mathbf R}^{-1})T_{\mathbf R}f=e^{i\mathbf p\cdot\mathbf R}e^{i\mathbf k\cdot\mathbf R}Af .$$
For $V_q$, use $(T_{\mathbf R}^{-1}f)(\mathbf r')=f(\mathbf r'-\mathbf R)$ and substitute $\mathbf r'=\mathbf r''+\mathbf R$:
$$(T_{\mathbf R}V_qT_{\mathbf R}^{-1}f)(\mathbf r)=\int V_q(\mathbf r+\mathbf R,\mathbf r''+\mathbf R)f(\mathbf r'')\,d\mathbf r''=e^{i\mathbf q\cdot\mathbf R}(V_qf)(\mathbf r),$$
by A3. $\square$

Orthogonality of sectors then gives $\langle\psi_{m\mathbf k'}|V_q|\psi_{n\mathbf k}\rangle=0$ unless $\mathbf k'=\mathbf k+\mathbf q+\mathbf G$.

## Lemma 2. Self-consistency keeps the wavevector

*$P_{ab}$ and $H_{ab}$ map sector $\mathbf k$ into sector $\mathbf k+(a-b)\mathbf q$.*

*Proof.* By Lemma 1 and its adjoint, conjugation with $T_{\mathbf R}$ turns $zV_q+z^*V_q^\dagger$ into $z'V_q+z'^*V_q^\dagger$ with $z'=ze^{i\mathbf q\cdot\mathbf R}$: a lattice translation only shifts the phase of the perturbation. By A1, $T_{\mathbf R}P(z)T_{\mathbf R}^{-1}$ is self-consistent for the translated potential, and by the uniqueness in A4 it equals $P(z')$. Expanding both sides,
$$\sum_{ab}z^az^{*b}\,T_{\mathbf R}P_{ab}T_{\mathbf R}^{-1}=\sum_{ab}z^az^{*b}e^{i(a-b)\mathbf q\cdot\mathbf R}P_{ab}.$$
Equating coefficients gives the hypothesis of Lemma 1 with $\mathbf p=(a-b)\mathbf q$. The argument for $H$ is the same. $\square$

With $(a,b)=(1,0)$ and $(0,1)$ this is part (a). It also shows where the simple rule ends: order $a+b=2$ reaches $\mathbf k$ and $\mathbf k\pm2\mathbf q$, and order $s$ reaches $\mathbf k+j\mathbf q$ with $j=-s,-s+2,\dots,s$.

## Lemma 3. The projected equation in the whole crystal

*$P_0\Delta\psi^+_{n\mathbf k}=0$ and $(H_0-\varepsilon_{n\mathbf k})\Delta\psi^+_{n\mathbf k}=-(1-P_0)H_{10}\psi_{n\mathbf k}$.*

*Proof.* The coefficient of $z$ in $P^2=P$ is
$$P_0P_{10}+P_{10}P_0=P_{10}.\tag{3}$$
Acting on $\psi_{n\mathbf k}$, with $P_0\psi_{n\mathbf k}=\psi_{n\mathbf k}$, it reads $P_0\Delta\psi^++\Delta\psi^+=\Delta\psi^+$, so $P_0\Delta\psi^+=0$. The projector on eigenstates of $H$ commutes with $H$, and the coefficient of $z$ in $[H,P]=0$ is
$$H_0P_{10}-P_{10}H_0+H_{10}P_0-P_0H_{10}=0 .$$
On $\psi_{n\mathbf k}$ the four terms give $H_0\Delta\psi^+$, then $-\varepsilon_{n\mathbf k}\Delta\psi^+$ because $H_0$ there acts on $\psi_{n\mathbf k}$ first, then $H_{10}\psi_{n\mathbf k}$, then $-P_0H_{10}\psi_{n\mathbf k}$. Moving the last two to the right gives the claim. $\square$

The proof fixes the origin of the two labels in (1). The number $\varepsilon_{n\mathbf k}$ comes from $H_0$ acting on the unperturbed state, in sector $\mathbf k$. The operator $H_0$ on the left acts on the response, which Lemma 2 places in sector $\mathbf k+\mathbf q$. The same equations hold for $\Delta\psi^-$ with $H_{01}$.

## Lemma 4. Removing the Bloch phase

*Define $H_{\boldsymbol\kappa}=e^{-i\boldsymbol\kappa\cdot\mathbf r}H_0e^{i\boldsymbol\kappa\cdot\mathbf r}$, $P_v^{\boldsymbol\kappa}=e^{-i\boldsymbol\kappa\cdot\mathbf r}P_0e^{i\boldsymbol\kappa\cdot\mathbf r}$, $P_c^{\boldsymbol\kappa}=1-P_v^{\boldsymbol\kappa}$ and $\Delta v_{\rm scf}=e^{-i(\mathbf k+\mathbf q)\cdot\mathbf r}H_{10}e^{i\mathbf k\cdot\mathbf r}$. All map periodic functions to periodic functions, $P_v^{\boldsymbol\kappa}=\sum_m|u_{m\boldsymbol\kappa}\rangle\langle u_{m\boldsymbol\kappa}|$ over valence bands, and for $H_0=-\tfrac12\nabla^2+V(\mathbf r)$, $H_{\boldsymbol\kappa}=\tfrac12(-i\nabla+\boldsymbol\kappa)^2+V$.*

*Proof.* If $f$ is periodic, $e^{i\boldsymbol\kappa\cdot\mathbf r}f$ is in sector $\boldsymbol\kappa$; conversely a function of sector $\boldsymbol\kappa$ times $e^{-i\boldsymbol\kappa\cdot\mathbf r}$ is periodic, since the factors $e^{\pm i\boldsymbol\kappa\cdot\mathbf R}$ cancel. $H_0$ and $P_0$ keep the sector and $H_{10}$ raises it by $\mathbf q$ (Lemma 2), which proves the first claim. In $P_0e^{i\boldsymbol\kappa\cdot\mathbf r}f$ only states of sector $\boldsymbol\kappa$ contribute, and $\langle\psi_{m\boldsymbol\kappa}|e^{i\boldsymbol\kappa\cdot\mathbf r}f\rangle=N^{-1/2}N\langle u_{m\boldsymbol\kappa}|f\rangle$ because the periodic integrand repeats in $N$ cells. Multiplying by $\psi_{m\boldsymbol\kappa}$ cancels the remaining $N^{1/2}$ and gives $e^{i\boldsymbol\kappa\cdot\mathbf r}\sum_mu_{m\boldsymbol\kappa}\langle u_{m\boldsymbol\kappa}|f\rangle$. Finally, the product rule gives $-i\nabla(e^{i\boldsymbol\kappa\cdot\mathbf r}f)=e^{i\boldsymbol\kappa\cdot\mathbf r}(-i\nabla+\boldsymbol\kappa)f$; applied twice it gives the kinetic term, and a local $V$ commutes with the phase. $\square$

For a local perturbation $H_{10}=e^{i\mathbf q\cdot\mathbf r}\Delta v_{\rm scf}(\mathbf r)$, the phases cancel and $\Delta v_{\rm scf}$ is a periodic function independent of $\mathbf k$.

## Lemma 5. The shift $\alpha$

*The operator $L=H_{\mathbf k+\mathbf q}+\alpha P_v^{\mathbf k+\mathbf q}-\varepsilon_{n\mathbf k}$ has all eigenvalues at or above $\min(E_g,\alpha-W)$. For $\alpha>W$ the solution of (1) is unique, lies in the conduction space and is*
$$\Delta u^+_{n\mathbf k}=\sum_{c}u_{c,\mathbf k+\mathbf q}\frac{\langle u_{c,\mathbf k+\mathbf q}|\Delta v_{\rm scf}|u_{n\mathbf k}\rangle}{\varepsilon_{n\mathbf k}-\varepsilon_{c,\mathbf k+\mathbf q}} .\tag{4}$$

*Proof.* The functions $u_{m,\mathbf k+\mathbf q}$ diagonalize $L$. A conduction state has eigenvalue $\varepsilon_{c,\mathbf k+\mathbf q}-\varepsilon_{n\mathbf k}\ge E_g$, and a valence state has $\varepsilon_{v,\mathbf k+\mathbf q}-\varepsilon_{n\mathbf k}+\alpha\ge\alpha-W$. For $\alpha>W$, $L$ is positive definite and invertible. Projecting (1) on a valence state gives a positive number times the coefficient equal to zero. Projecting on a conduction state gives $(\varepsilon_{c,\mathbf k+\mathbf q}-\varepsilon_{n\mathbf k})\,x_c=-\langle u_{c,\mathbf k+\mathbf q}|\Delta v_{\rm scf}|u_{n\mathbf k}\rangle$; dividing and moving the minus sign into the denominator gives (4), which does not contain $\alpha$. $\square$

With $\alpha=0$ the valence eigenvalues can have either sign and can vanish. Under A5, complex conjugation of $H_{\boldsymbol\kappa}$ gives $H_{\boldsymbol\kappa}^*=H_{-\boldsymbol\kappa}$, hence $\varepsilon_{n,-\boldsymbol\kappa}=\varepsilon_{n\boldsymbol\kappa}$, and at $\mathbf k=-\mathbf q/2$ one has $\varepsilon_{n,\mathbf k+\mathbf q}=\varepsilon_{n\mathbf k}$, so $L$ is singular there. Equation (1) requires only the valence states at $\mathbf k$ and $\mathbf k+\mathbf q$, whereas (4) requires all conduction states.

## Proof of the theorem

Part (a) is Lemma 2.

Part (b). By Lemmas 2 and 4, $\Delta u^+_{n\mathbf k}=N^{1/2}e^{-i(\mathbf k+\mathbf q)\cdot\mathbf r}\Delta\psi^+_{n\mathbf k}$ is periodic. Multiply the equation of Lemma 3 from the left by $N^{1/2}e^{-i(\mathbf k+\mathbf q)\cdot\mathbf r}$. The left side becomes
$$e^{-i(\mathbf k+\mathbf q)\cdot\mathbf r}(H_0-\varepsilon_{n\mathbf k})e^{i(\mathbf k+\mathbf q)\cdot\mathbf r}\Delta u^+=(H_{\mathbf k+\mathbf q}-\varepsilon_{n\mathbf k})\Delta u^+,$$
because the phases pass through the number $\varepsilon_{n\mathbf k}$ and cancel. On the right, insert $1=e^{i(\mathbf k+\mathbf q)\cdot\mathbf r}e^{-i(\mathbf k+\mathbf q)\cdot\mathbf r}$ between $1-P_0$ and $H_{10}$ to obtain $-P_c^{\mathbf k+\mathbf q}\Delta v_{\rm scf}u_{n\mathbf k}$. The condition $P_0\Delta\psi^+=0$ becomes $P_v^{\mathbf k+\mathbf q}\Delta u^+=0$, so $\alpha P_v^{\mathbf k+\mathbf q}\Delta u^+$ may be added on the left. This is (1), and Lemma 5 gives uniqueness. The function $\Delta u^-_{n\mathbf k}$, defined by $\Delta\psi^-=N^{-1/2}e^{i(\mathbf k-\mathbf q)\cdot\mathbf r}\Delta u^-$, obeys (1) with $\mathbf q\to-\mathbf q$ and $H_{10}\to H_{01}$.

Part (c). The density is $n(\mathbf r)=2P(\mathbf r,\mathbf r)$, the factor 2 counting spin. In (3), $P_{10}P_0=\sum|\Delta\psi^+\rangle\langle\psi|$, and $P_0P_{10}=(P_{01}P_0)^\dagger=\sum|\psi\rangle\langle\Delta\psi^-|$. On the diagonal the phases are $e^{i(\mathbf k+\mathbf q)\cdot\mathbf r}e^{-i\mathbf k\cdot\mathbf r}$ and $e^{i\mathbf k\cdot\mathbf r}e^{-i(\mathbf k-\mathbf q)\cdot\mathbf r}$, both equal to $e^{i\mathbf q\cdot\mathbf r}$, so
$$\Delta n^q=\frac2N\sum_{n\mathbf k}\Big[u^*_{n\mathbf k}\Delta u^+_{n\mathbf k}+u_{n\mathbf k}\,(\Delta u^-_{n\mathbf k})^*\Big].\tag{5}$$
The coefficient of $z^*$ is the complex conjugate, since $n$ is real.

Now assume A5. From $H^*_{\boldsymbol\kappa}=H_{-\boldsymbol\kappa}$ one may choose $u_{n,-\mathbf k}=u^*_{n\mathbf k}$, and $(P_{v}^{\boldsymbol\kappa})^*=P_{v}^{-\boldsymbol\kappa}$. The kernel of $H_{10}$ is symmetric, being $V_q$ plus a local part, so $H_{01}=H_{10}^\dagger=H_{10}^*$. Conjugating the equation for $\Delta u^-_{n\mathbf k}$ gives
$$\big(H_{-\mathbf k+\mathbf q}+\alpha P_v^{-\mathbf k+\mathbf q}-\varepsilon_{n,-\mathbf k}\big)(\Delta u^-_{n\mathbf k})^*=-P_c^{-\mathbf k+\mathbf q}\,e^{-i(-\mathbf k+\mathbf q)\cdot\mathbf r}H_{10}e^{-i\mathbf k\cdot\mathbf r}\,u_{n,-\mathbf k},$$
which is (1) at $-\mathbf k$. By uniqueness $(\Delta u^-_{n\mathbf k})^*=\Delta u^+_{n,-\mathbf k}$. The second term of (5) is then $u^*_{n,-\mathbf k}\Delta u^+_{n,-\mathbf k}$. The mesh contains $-\mathbf k$ modulo $\mathbf G$, and the product is unchanged by a shift of $\mathbf G$ (Remark 1), so the two sums are equal and (2) follows. $\blacksquare$

This part has proved the theorem: at first order the $z$ component couples $\mathbf k$ only to $\mathbf k+\mathbf q$ modulo $\mathbf G$, the response solves (1), and under time-reversal symmetry the density change is (2). What remains is to close the self-consistency within one cell, to discuss special cases and limits, and to test the results on a numerical example.
